The Purcell factor and its cap by the emitter linewidth

A rate-equation model of a small semiconductor laser needs the rate of spontaneous emission into the lasing mode. The person setting up the model must decide which quality factor to use for it: that of the cavity, Q, or that of the emission line, Q_e. With a cavity of Q = 2000 and a line 10 meV wide at 1.24 eV, the two choices differ by a factor of 16. The same decision settles whether a better cavity would speed up the emission at all.

**Estimate by counting modes**

By the golden rule, an emission rate is proportional to the number of modes per unit frequency and volume at the emission frequency ω. In bulk material of index n, counting two polarizations and using k = nω/c, this density is

k²(dk/dω)/π² = n³ω²/(π²c³).

A cavity offers one mode in a volume V, spread over a frequency width κ = ω/Q. Its density is roughly 1/(κV) = Q/(ωV). In bulk, only one third of the field intensity lies along a given dipole on average, whereas in the cavity the field can be fully aligned with it. The enhancement is therefore about

3 × [Q/(ωV)] × π²c³/(n³ω²) = 3π²c³Q/(n³ω³V).

With λ the vacuum wavelength, c/(nω) = (λ/n)/(2π), so this becomes

F_est = [3/(8π)] (λ/n)³ Q/V.

If a Lorentzian emitter line has a width γ larger than κ, most of the line misses the cavity resonance. The overlap is then set by 1/γ instead of 1/κ, and Q is replaced by Q_e = ω/γ. What remains is to find the numerical factor, the behaviour when the widths are comparable, and the conditions for calling the result a decay rate.

**Coupling to one mode**

Take a two-level emitter with transition dipole d, in a lossless medium without dispersion. It sits where ε|E|² of the mode is largest, with its dipole along the field. Let u(r) be the real mode profile, with |u| = 1 at the emitter, where ε = ε0n². Define

V = ∫ε|u|²dr / (ε0n²).

The leakage is assumed weak, κ ≪ ω, so that the mode can be normalized as if it were closed. Write the field operator as E = E0 u(a + a†). In the vacuum ⟨(a + a†)²⟩ = 1, so the mean square field is E0²|u|².

The mode's vacuum energy ħω/2 is half electric. To see this, multiply the wave equation ∇×∇×u = μ0εω²u by u and integrate by parts. The boundary term vanishes for a closed mode, leaving

∫|∇×u|²dr/(μ0ω²) = ∫ε|u|²dr.

The left side is proportional to the magnetic energy and the right side, with the same factor, to the electric energy. Hence

½ε0n²V E0² = ħω/4, so E0² = ħω/(2ε0n²V).

The interaction −d·E connects "emitter excited, no photon" to "emitter in its ground state, one photon" with a matrix element of magnitude dE0 = ħg. Therefore

g² = d²E0²/ħ² = d²ω/(2ħε0n²V).

For another position or orientation, d is multiplied by the component of u along the dipole, and the rate by its square.

**The bulk rate**

In a periodic box of volume V_b, each plane wave has the same normalization, with V replaced by V_b. The golden rule is

Γ0 = (2π/ħ²) Σ |M|² δ(ω_k − ω),

summed over wavevectors and polarizations. For each wavevector, the two polarizations span the plane perpendicular to k. Their summed squared projections on the dipole are sin²θ, where θ is the angle between k and d. Thus the polarization-summed |M|² is

d²ħω_k sin²θ/(2ε0n²V_b).

Replace the sum over k by V_b/(8π³) times an integral, with k²dk = n³ω_k²dω_k/c³. The angular integral of sin²θ is 8π/3, and V_b cancels:

Γ0 = (2π/ħ²) × [d²ħω/(2ε0n²)] × [n³ω²/(8π³c³)] × (8π/3)
= nω³d²/(3πε0ħc³).

The dipole is assumed to couple to the macroscopic field; a local-field correction common to cavity and bulk would cancel in their ratio.

A modest emitter width hardly changes Γ0 if the wings of the line fall off fast, because the bulk density of modes is smooth. A Lorentzian can describe the line only near its centre: the average of ω³ over its full wings diverges, while for Q_e = 124 and a line cut off at 0 and 2ω and renormalized, the excess is about 3γ/(πω) = 0.8%. For a Gaussian line of standard deviation σ, the average of ω³ is larger than its central value by the relative amount 3σ²/ω². An explicit sum over plane waves gives excesses of 0.12% and 0.48% for σ/ω = 0.02 and 0.04, as this expression predicts.

**The cavity rate for a narrow emitter**

The field amplitude in the cavity decays as exp(−κt/2), so the mode is spread over a normalized Lorentzian of full width κ:

L_κ(δ) = (κ/2π)/(δ² + κ²/4), with L_κ(0) = 2/(πκ).

This replaces the delta function in the golden rule. On resonance the emission rate into the mode is

R = 2πg²L_κ(0) = 4g²/κ.

Insert g² and ω/κ = Q:

R = 2d²Q/(ħε0n²V).

Division by Γ0 removes the dipole:

F = R/Γ0 = 6πc³Q/(n³ω³V).

Finally c³/(n³ω³) = (λ/n)³/(8π³), which gives the Purcell factor

F = [3/(4π²)] (λ/n)³ Q/V.

F counts emission into this mode alone. Emission into other modes must be added to obtain the total rate.

**What a broad line does**

Suppose that pure dephasing gives the emitter a Lorentzian line of full width γ ≪ ω. Let p be the probability that the emitter is excited and q the probability that the photon is in the cavity. Let s be the coherence between these two states, and Δ the emitter frequency minus the cavity frequency. Photon loss and dephasing damp s at rates κ/2 and γ/2. With other decay neglected, the master equation gives

dp/dt = −2g Im s,
dq/dt = 2g Im s − κq,
ds/dt = −[(κ + γ)/2 + iΔ]s + ig(p − q).

Start with p = 1 and q = s = 0, and integrate over all time; all three quantities end at zero. Let T, C and S be the time integrals of p, q and s. Here T is the mean total time spent in the excited state. Adding the first two equations gives −1 = −κC, so C = 1/κ. The first alone gives 2g Im S = 1. The third gives

S = ig(T − C)/[(κ + γ)/2 + iΔ].

Taking its imaginary part and inserting it in 2g Im S = 1 gives

R(T − C) = 1, with R = 4g²(κ + γ)/[(κ + γ)² + 4Δ²].

Hence

T = 1/R + 1/κ.

The term 1/κ comes from the photon's stay in the cavity, during which it can be reabsorbed. When R ≪ κ, q remains small and s follows p, so the excited population decays at the rate R. On resonance,

R = 4g²/(κ + γ).

Compared with the narrow emitter, κ has become κ + γ. Since κ/ω = 1/Q and γ/ω = 1/Q_e,

F = [3/(4π²)] (λ/n)³ Q_eff/V, with 1/Q_eff = 1/Q + 1/Q_e.

For γ ≫ κ, Q_eff tends to Q_e, and the Purcell factor saturates at

F_cap = [3/(4π²)] (λ/n)³ Q_e/V.

The spectral picture agrees. The overlap rate is 2πg²∫L_κL_γdδ. The Fourier transforms of the two Lorentzians are exp(−κ|t|/2) and exp(−γ|t|/2), and their product is that of a Lorentzian of width κ + γ. Its central value, 2/[π(κ + γ)], gives the same R.

**Two meanings of linewidth**

A line may instead be broad because many narrow emitters have different frequencies. Each then has R(Δ) = 2πg²L_κ(Δ). Averaging over a Lorentzian distribution of width γ gives the same overlap and the same capped mean rate. This mean, taken for emitters that act independently, describes the early decay, before the members near resonance have emptied. To second order in g, averaging over Δ gives a mean loss rate 2g²∫exp[−(κ + γ)τ/2]dτ from τ = 0 to t, which reaches 4g²/(κ + γ) once t ≫ 1/(κ + γ). The members near resonance empty in a time κ/(4g²) if 4g² ≪ κ², and in a time of order 1/g if the cavity is sharper than that; this closes the window. The light leaving the cavity lags behind and follows the capped rate only for t ≫ 1/κ, which falls inside the window only if 4g² ≪ κ². With the parameters of the worked case below, 4g²/κ² is about 0.10 and the window is short: the mean rate is 0.99 of the capped value at κt = 0.6, but by κt = 10 the mean rate has fallen to about 0.63 of 4g²/(κ + γ), although the ensemble has lost only about 5% of its excitation. An individual emitter on resonance keeps the full narrow-line F, so the cap applies to the ensemble mean and not to each member.

The line shape changes the coefficient. A Gaussian distribution of the same full width γ has peak value 2√(ln 2/π)/γ, which raises the cap by √(π ln 2). Numerical overlap at κ = γ/1000 gives a factor of 1.474.

**A worked case**

Take λ = 1000 nm, n = 3.5, V = (λ/n)³ = 0.0233 μm³, d/e = 0.50 nm, Q = 2000 and ħγ = 10 meV. The photon energy is 1.2398 eV, so

Q_e = 1.2398/0.010 = 124,
Q_eff = 1/(1/2000 + 1/124) = 117.

The prefactor 3/(4π²) is 0.0760. The three Purcell factors are

narrow emitter: 0.0760 × 2000 = 152,
broad emitter: 0.0760 × 117 = 8.9,
cap: 0.0760 × 124 = 9.4.

The bulk rate is 0.633 ns⁻¹, so the broad emitter feeds the mode at R = 5.62 ns⁻¹. The cavity loses photons at κ = 942 ns⁻¹, so R/κ = 0.006 and reabsorption by this one emitter is negligible. The slowest decay rate of the master equation is 5.59 ns⁻¹. These numbers neglect dispersion. In a dispersive medium filling the mode, the energy normalization contains n n_g in place of n², with n_g the group index; the bulk rate is unchanged, while g² and F fall by n/n_g. For GaAs near 1000 nm, n_g is about 4.1 and the reduction about 15%.

For the narrow emitter, R/κ is about 0.10. Reabsorption lowers 1/T from 152 to 138 times the bulk rate.

Suppose that all other modes together emit at the bulk rate. The fraction of spontaneous emission entering the mode is then β = F/(1 + F). Using the cavity Q gives 0.993, while Q_eff gives 0.899. For a line broadened by dephasing, the fraction lost to other modes is thus about 10%, not 0.65%. For independent narrow emitters that are excited equally and left to decay, β must be averaged member by member. With F_n = 152 the narrow-emitter value, F(Δ) = F_nκ²/(κ² + 4Δ²), so β(Δ) = F_nκ²/[(1 + F_n)κ² + 4Δ²], a Lorentzian of width w = κ√(1 + F_n) and height F_n/(1 + F_n). Its average over a Lorentzian distribution of width γ is [F_n/(1 + F_n)] w/(w + γ). With w/κ = 12.4 and γ/κ = 16.1 this is 0.43, far below 0.899.

**Comparison, and the limit on a better cavity**

The mode count found the correct scaling. Its prefactor is too large by π/2, because it used 1/κ where the Lorentzian peak is 2/(πκ). It also used the larger width where the sum belongs, which costs up to another factor of two, reached at κ = γ. In the worked case it gives (π/2) × 9.4 = 14.8 instead of 8.9.

The full calculation also shows what the estimate misses: the plateau does not continue indefinitely as a decay rate. On resonance,

T = (κ + γ)/(4g²) + 1/κ.

Setting dT/dκ = 1/(4g²) − 1/κ² to zero gives κ = 2g. This is a minimum, since the second derivative 2/κ³ is positive. There

1/T = 4g²/(γ + 4g) < 4g²/γ.

The cap is therefore an upper bound on 1/T in this model, whatever the Q. Here ħg = 0.099 meV, the best Q is about 6300, and the largest 1/T is 9.1 times the bulk rate. The scan reads:

Q = 100: F = 4.2, 1/(TΓ0) = 4.2
Q = 2000: F = 8.9, 1/(TΓ0) = 8.8
Q = 200000: F = 9.4, 1/(TΓ0) = 5.8
Q = 2000000: F = 9.4, 1/(TΓ0) = 1.3

In the last two rows the transfer into the mode has saturated, but the photon stays long enough to be reabsorbed. Further improvement of the cavity slows the net decay.

These results are for one emitter. If N dephased emitters share the mode and only one excitation is present, any of them can absorb the photon. With P the total excited population, dP/dt ≈ −R(P − Nq), so T ≈ 1/R + N/κ and the best width becomes κ = 2g√N, which is Q ≈ 2000 for N = 10. A laser is in this regime: even at full inversion the gain NR must exceed κ, which needs N > 168 in the worked case.

For the laser model with a Lorentzian line broadened by dephasing and on resonance, Q_eff belongs in the spontaneous emission rate and the cavity Q in the photon loss rate; another line shape or a detuning requires the overlap integral in place of Q_eff. R remains the coefficient of the rate equations when g ≪ κ + γ, provided the reabsorption term is kept beside it. Using F as a one-way decay rate requires, for a single emitter, R ≪ κ, that is, 4g² ≪ κ(κ + γ) on resonance for a line broadened by dephasing, and NR ≪ κ when N unexcited emitters share the mode; for a line made of many independent narrow emitters, 4g² ≪ κ² lets each member decay at its own R(Δ), but the capped mean rate holds only in the early window, and quantities such as β must be averaged over the members. The numerical check evaluates the complete Purcell formula for an explicit box mode against a plane-wave sum, and the stay time against the master equation.

Computed results

```
vacuum wavelength = 1000 nm
refractive index = 3.5
wavelength in medium = 285.7 nm
mode volume = 0.02332 um^3
dipole / e = 0.50 nm
photon energy = 1.2398 eV
angular frequency = 1.8837e+15 s^-1
cavity Q = 2000
cavity width hbar*kappa = 0.6199 meV
emitter width hbar*gamma = 10.0 meV
kappa = 0.9418 ps^-1
gamma = 15.193 ps^-1
emitter Q_e = 123.98
combined Q_eff = 116.75
prefactor 3/(4 pi^2) = 0.07599
bulk rate = 0.6331 ns^-1
bulk lifetime = 1.580 ns
coupling g = 0.1505 ps^-1
coupling hbar*g = 0.0991 meV
F, narrow emitter = 151.98
F, narrow, net of reabsorption = 137.89
F, broad emitter = 8.872
F, cap for infinite Q = 9.422
rate into mode, broad emitter = 5.6167 ns^-1
slowest master-equation decay = 5.5870 ns^-1
ratio R/kappa, broad emitter = 0.00596
beta, narrow (other modes at bulk rate) = 0.9935
beta, broad (other modes at bulk rate) = 0.8987
best Q for fastest net decay = 6257
largest net decay / bulk rate = 9.063
Gaussian cap / Lorentzian cap = 1.474
plane-wave sum / bulk formula = 1.00120
same, line twice as wide = 1.00480
box mode: volume/(lambda/n)^3 = 0.08839
box mode: F from definition = 100.25
box mode: F from formula = 100.37
Scan: Q | F narrow formula | F broad | net decay / bulk rate
20 | 1.52 | 1.309 | 1.309
100 | 7.60 | 4.206 | 4.206
500 | 38.00 | 7.550 | 7.540
2000 | 151.98 | 8.872 | 8.819
20000 | 1519.82 | 9.364 | 8.809
200000 | 15198.18 | 9.416 | 5.766
2000000 | 151981.78 | 9.421 | 1.285
```
